**Lecturer:** Here is the problem. A model Hf$_{0.5}$Zr$_{0.5}$O$_2$ FeFET stores a weight $w$, its channel conductance at fixed read bias minus a reference conductance. All potentiating pulses are identical, and so are all depressing pulses. The assumed update rules are

$$w\to w+a\left(1-\frac{w}{w_1}\right),\qquad w\to w-b\left(1+\frac{w}{w_2}\right),$$

with assumed $a$ = 20 nS, $b$ = 12 nS, $w_1$ = 500 nS and $w_2$ = 400 nS.

(a) Starting at $w=-w_2$, find $w$ after 30 potentiating pulses.
(b) Now each pulse is potentiating or depressing with probability 1/2, independently of the past. Where does the mean settle, and how fast?
(c) Find the stationary standard deviation.

**Student:** For (a), identical pulses should give identical steps.

**Lecturer:** The pulses are identical, but the step depends on $w$. Subtract the first rule from $w_1$: the gap $w_1-w$ is multiplied by $1-\alpha$ at each pulse, where $\alpha=a/w_1$ = 0.04. Hence

$$w_n=w_1-(w_1-w_0)(1-\alpha)^n.$$

This is exponential saturation. With $w_0=-w_2$,

$$w_{30}=500\ \text{nS}-(900\ \text{nS})(1-0.04)^{30}=236\ \text{nS}.$$

**Student:** In (b), ups and downs are equally likely. They cancel, so the mean stays put.

**Lecturer:** Try $w=0$. Up is $a$, down is $b$, and the mean change is $(a-b)/2$ = 4.00 nS per pulse. In general, with $\beta=b/w_2$ = 0.03, averaging the two rules gives

$$\langle w\rangle_{n+1}-\langle w\rangle_n=\tfrac12\left[a-b-(\alpha+\beta)\langle w\rangle_n\right].$$

The bracket vanishes at the symmetry point

$$w^*=\frac{a-b}{a/w_1+b/w_2}=\frac{8.00\ \text{nS}}{0.070}=114\ \text{nS}.$$

There the up and down steps have the same size, $g=a(1-w^*/w_1)$ = 15.4 nS.

**Student:** Then the decay takes $1/(\alpha+\beta)$ pulses.

**Lecturer:** You lost the 1/2. Each pulse multiplies the mean's distance from $w^*$ by $1-(\alpha+\beta)/2$. It falls by a factor $e$ in

$$n_e=\frac{-1}{\ln[1-(\alpha+\beta)/2]}=28.1\ \text{pulses}.$$

For $\alpha+\beta\ll1$ this becomes $2/(\alpha+\beta)$, here 28.6 pulses.

**Student:** So after many pulses the device sits at $w^*$, and (c) is zero.

**Lecturer:** The mean sits there. A device at $w^*$ still jumps by $\pm g$ at the next pulse. Let $x=w-w^*$. The rules become $x\to(1-\alpha)x+g$ and $x\to(1-\beta)x-g$. Square and average:

$$\langle x^2\rangle_{n+1}=\tfrac12\left[(1-\alpha)^2+(1-\beta)^2\right]\langle x^2\rangle_n+g(\beta-\alpha)\langle x\rangle_n+g^2.$$

In the stationary state $\langle x\rangle=0$ and $\langle x^2\rangle$ repeats itself, so

$$\sigma^2=\frac{g^2}{\alpha+\beta-(\alpha^2+\beta^2)/2},\qquad \sigma=\frac{15.4\ \text{nS}}{\sqrt{0.06875}}=58.8\ \text{nS}.$$

**Student:** And if the device were symmetric?

**Lecturer:** Set $a=b$ and $w_1=w_2=W$. Then $w^*=0$, $g=a$ and

$$\sigma^2=\frac{aW}{2-a/W},$$

which tends to $aW/2$ for $a\ll W$. At fixed $W$, smaller steps narrow the spread, but the mean then needs about $W/a$ pulses to settle.